# Acoustic-phonon cooling of doped graphene: the fourth-power law and its limits: test program

```python
"""
Cooling of doped graphene by longitudinal acoustic phonons.
Result under test (atomic units, temperatures as energies):
    P = D^2 EF^4 (Te - Tl) / (2 pi rho v^6)
P: power per area, D: effective deformation potential, EF: Fermi energy,
Te, Tl: electron and lattice temperatures, rho: mass per area,
v: Dirac velocity, s: sound speed. Valid for EF >> Te and
Te, Tl >> T_BG = 2 s kF. The reference is the golden rule with finite s
and full Fermi and Bose occupations, integrated numerically.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, spence, zeta

pi = np.pi


@lru_cache(maxsize=None)
def gauss(n):
    return np.polynomial.legendre.leggauss(n)


def bose(omega, T):
    return 1.0 / np.expm1(omega / T)


def cooling_law(EF, Te, Tl, v, D, rho):
    return D**2 * EF**4 * (Te - Tl) / (2 * pi * rho * v**6)


def chemical_potential(EF, T):
    """Fixed net density, electrons minus holes."""
    def excess(mu):
        return (mu**2 / 2 + pi**2 * T**2 / 6
                + 2 * T**2 * spence(1 + np.exp(-mu / T)) - EF**2 / 2)
    return brentq(excess, 0.0, 2 * EF, xtol=1e-15, rtol=1e-13)


def golden_rule_power(mu, Te, Tl, v, s, D, rho, q_screen=0.0):
    """Emission minus absorption, summed over electrons and holes."""
    x_e, w_e = gauss(400)
    x_a, w_a = gauss(160)
    theta = (x_a + 1) * pi / 2
    w_theta = w_a * pi          # both signs of the scattering angle
    c = np.cos(theta)[None, :]
    r = s / v
    beta = 4 * r**2 * np.sin(theta / 2)[None, :]**2 / (1 - r**2)
    gap = np.sqrt(beta + beta**2 / 4) - beta / 2   # (k - k') / k
    total = 0.0
    for m in (mu, -mu):
        low = max(0.0, m - 45 * Te)
        high = max(m, 0.0) + 45 * Te + 4 * r * abs(m)
        E = (low + (x_e + 1) * (high - low) / 2)[:, None]
        w_E = w_e * (high - low) / 2
        k = E / v
        k_final = k * (1 - gap)
        q = k * gap / r
        omega = s * q
        jacobian = v + s * (k_final - k * c) / q
        f_i, e_i = expit((m - E) / Te), expit((E - m) / Te)
        f_f = expit((m - E + omega) / Te)
        e_f = expit((E - omega - m) / Te)
        n = bose(omega, Tl)
        net = f_i * e_f * (n + 1) - f_f * e_i * n
        coupling = D**2 * q**2 / (2 * rho) * (1 + c) / 2
        coupling = coupling * (q / (q + q_screen))**2
        value = (4 * 2 * pi * k / (2 * pi * v) * k_final
                 / (4 * pi**2 * jacobian) * coupling * net)
        total += w_E @ value @ w_theta
    return total


def band_moment(power, mu, T):
    E = np.linspace(0, max(mu, 0) + 45 * T, 40001)
    return trapezoid(E**power * expit((mu - E) / T), E)


def heat_capacity(EF, T, v):
    def energy(temp):
        mu = chemical_potential(EF, temp)
        return 2 / (pi * v**2) * (band_moment(2, mu, temp)
                                  + band_moment(2, -mu, temp))
    h = 0.01 * T
    return (energy(T + h) - energy(T - h)) / (2 * h)


def full_at_density(EF, Te, Tl, v, s, D, rho, q_screen=0.0):
    return golden_rule_power(chemical_potential(EF, Te), Te, Tl,
                             v, s, D, rho, q_screen)


# ---------- tests of the law and its limits, in scaled units ----------
def scaled_ratio(EF, Te, Tl, s):
    return (full_at_density(EF, Te, Tl, 1, s, 1, 1)
            / cooling_law(EF, Te, Tl, 1, 1, 1))


Te, Tl, s = 1.1e-3, 1.0e-3, 1e-4
phonon_shift = -(2 * s)**2 / (24 * Te * Tl)
thermal_shift = 4 * pi**2 / 3 * Te**2
assert abs(scaled_ratio(1, Te, Tl, s) - 1
           - phonon_shift - thermal_shift) < 2e-5
slope = (scaled_ratio(1, 0.02, 0.018, s) - 1) / 0.02**2
assert abs(slope / (4 * pi**2 / 3) - 1) < 0.01

P1 = full_at_density(1, 4.4e-3, 4e-3, 1, s, 1, 1)
P2 = full_at_density(2, 4.4e-3, 4e-3, 1, s, 1, 1)
assert abs(np.log2(P2 / P1) - 4) < 2e-3
# linear in Te - Tl even when Te = 3 Tl; sound speed cancels
assert abs(scaled_ratio(1, 1.2e-2, 4e-3, s) - 1) < 3e-3
assert abs(scaled_ratio(1, 4.4e-3, 4e-3, 2 * s) - 1) < 2e-3
# screening that scales with kF keeps the fourth power
S1 = full_at_density(1, 4.4e-3, 4e-3, 1, s, 1, 1, 4.0)
S2 = full_at_density(2, 4.4e-3, 4e-3, 1, s, 1, 1, 8.0)
assert abs(np.log2(S2 / S1) - 4) < 2e-3 and S1 < 0.5 * P1

# cold limit: power follows Te^4 - Tl^4
s_cold, Te_c, Tl_c = 1e-2, 5.5e-4, 5e-4
cold = 2 * pi**3 / 15 * (Te_c**4 - Tl_c**4) / (s_cold**3 * (Te_c - Tl_c))
assert abs(scaled_ratio(1, Te_c, Tl_c, s_cold) / cold - 1) < 0.02

# thermal polynomial, checked by quadrature and at neutrality
mu, T = 1.0, 0.1
E = np.linspace(mu - 45 * T, mu + 45 * T, 40001)
minus_df = expit((mu - E) / T) * expit((E - mu) / T) / T
poly = mu**4 + 2 * pi**2 * mu**2 * T**2 + 7 * pi**4 * T**4 / 15
assert abs(trapezoid(E**4 * minus_df, E) / poly - 1) < 1e-8
neutral = golden_rule_power(0.0, 1.1, 1.0, 1, 1e-3, 1, 1)
expected = 0.1 / (2 * pi) * 7 * pi**4 * 1.1**4 / 15
assert abs(neutral / expected - 1) < 2e-3

mu = chemical_potential(1, 0.1)
net_density = band_moment(1, mu, 0.1) - band_moment(1, -mu, 0.1)
assert abs(net_density - 0.5) < 1e-6
assert abs(heat_capacity(1, 0.02, 1) / (2 * pi * 0.02 / 3) - 1) < 0.01

# ---------- spinor tests: overlap, shear coupling, point defects ----------
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
one = np.eye(2)
angles = 2 * pi * np.arange(24) / 24
spinors = [np.linalg.eigh(np.cos(a) * sx + np.sin(a) * sy)[1][:, 1]
           for a in angles]
projector = np.diag([1.0, 0.0])     # defect on one sublattice
D_test, B_test, q_far = 2.0, 0.7, 100.0
branch_sum = defect_elastic = defect_phonon = 0.0
for a, ket in zip(angles, spinors):
    k_vec = np.array([np.cos(a), np.sin(a)])
    g_first = np.linalg.inv(one - (k_vec[0] - q_far) * sx - k_vec[1] * sy)
    for b, bra in zip(angles, spinors):
        p_vec = np.array([np.cos(b), np.sin(b)])
        overlap = abs(np.vdot(bra, ket))**2
        assert abs(overlap - (1 + np.cos(a - b)) / 2) < 1e-12
        dq = p_vec - k_vec
        phi = np.arctan2(dq[1], dq[0])
        long_op = D_test * one + B_test * (np.cos(2 * phi) * sx
                                           - np.sin(2 * phi) * sy)
        trans_op = -B_test * (np.sin(2 * phi) * sx + np.cos(2 * phi) * sy)
        branch_sum += dq @ dq * (abs(np.vdot(bra, long_op @ ket))**2
                                 + abs(np.vdot(bra, trans_op @ ket))**2)
        g_second = np.linalg.inv(one - (p_vec[0] + q_far) * sx
                                 - p_vec[1] * sy)
        amplitude = projector @ g_first + g_second @ projector
        defect_phonon += abs(np.vdot(bra, amplitude @ ket))**2
        defect_elastic += abs(np.vdot(bra, projector @ ket))**2
pairs = len(angles)**2
scalar_part = D_test**2 / 2
assert abs(branch_sum / pairs / scalar_part
           - (1 + 4 * B_test**2 / D_test**2)) < 1e-10
assert abs(defect_elastic / pairs - 0.25) < 1e-12
assert abs(defect_phonon / pairs * 2 * q_far**2 - 1) < 0.03

# ---------- worked example: inputs, rough typical values ----------
Ha = const.physical_constants['Hartree energy in eV'][0]
a0 = const.physical_constants['Bohr radius'][0] * 1e10
t0 = const.physical_constants['atomic unit of time'][0]
kelvin = const.k / const.e / Ha
dalton = const.atomic_mass / const.m_e

EF_eV, Te_K, Tl_K = 0.15, 120.0, 100.0
hv_eVA, hs_eVA, D_eV = 6.6, 0.13, 20.0
lattice_A, carbon_u = 2.46, 12.011
mobility_cm2 = 1.0e5      # limited by point defects
B_eV, bending_eV = 3.0, 1.0
optical_eV, D_opt_eVA = 0.16, 10.0

EF, Te, Tl = EF_eV / Ha, Te_K * kelvin, Tl_K * kelvin
v, s, D = hv_eVA / (Ha * a0), hs_eVA / (Ha * a0), D_eV / Ha
rho_uA2 = 2 * carbon_u / (np.sqrt(3) / 2 * lattice_A**2)
rho = rho_uA2 * dalton * a0**2
kF = EF / v
T_BG = 2 * s * kF
nu1 = EF / (2 * pi * v**2)          # states per spin and valley
density = EF**2 / (pi * v**2)
args = (v, s, D, rho)

P_law = cooling_law(EF, Te, Tl, v, D, rho)
P_full = full_at_density(EF, Te, Tl, *args)
thermal = 4 * pi**2 / 3 * (Te / EF)**2
quantum = -T_BG**2 / (24 * Te * Tl)
assert abs(P_full / P_law - 1 - thermal - quantum) < 5e-3
exponent = np.log(full_at_density(1.02 * EF, Te, Tl, *args)
                  / full_at_density(0.98 * EF, Te, Tl, *args)) \
    / np.log(1.02 / 0.98)

tau_law = 4 * pi**2 * rho * v**4 * Tl / (3 * D**2 * EF**3)
C_full = heat_capacity(EF, Tl, v)
tau_full = C_full * 0.01 * Tl / full_at_density(EF, 1.01 * Tl, Tl, *args)
assert abs(tau_full / tau_law - 1) < 0.1

# ---------- sizes of neglected effects ----------
q_TF = 4 * kF / v


def screen_mean(k):
    """Screening factor of the power for carriers of wavevector k."""
    x_a, w_a = gauss(160)
    angle = (x_a + 1) * pi / 2
    q = 2 * np.atleast_1d(k)[:, None] * np.sin(angle / 2)
    return (np.sin(angle)**2 * (q / (q + q_TF))**2) @ w_a


# carriers at the Fermi energy: degenerate limit, slow sound
screen_factor = screen_mean(kF)[0]
slow = (EF, 4.4e-3 * EF, 4e-3 * EF, v, 1e-4 * v, D, rho)
degenerate = full_at_density(*slow, q_TF) / full_at_density(*slow)
assert abs(degenerate / screen_factor - 1) < 2e-3
# at Te the factor is averaged over carrier energy; the tolerance
# covers the quantum phonon correction, which screening reweights
screened = full_at_density(EF, Te, Tl, *args, q_TF) / P_full
mu = chemical_potential(EF, Te)
E = np.linspace(1e-6 * EF, mu + 45 * Te, 4001)
weight = E**4 * expit((mu - E) / Te) * expit((E - mu) / Te)
screen_thermal = (trapezoid(weight * screen_mean(E / v), E)
                  / trapezoid(weight, E))
assert abs(screened / screen_thermal - 1) < 0.015

shear_ratio = 4 * B_eV**2 / D_eV**2

# defects: strength fixed by the mobility through the mean free path l
mobility = mobility_cm2 * 1e-4 * const.hbar / (const.e * (a0 * 1e-10)**2)
kF_l = mobility * EF**2 / v**2
defect_strength = 2 * EF / (pi * nu1 * kF_l)
phonon_integral = quad(
    lambda x: x**2 * (bose(x, Te / Tl) - bose(x, 1.0)), 1e-9, 70)[0]
phonon_integral *= Tl**3 / (2 * pi * s**2)
P_defect = (4 * 2 * pi * nu1**2 * defect_strength / (2 * v**2)
            * D**2 / (2 * rho) * phonon_integral)
defect_ratio = P_defect / P_law
closed = (4 * zeta(3) / pi * (Te**2 + Te * Tl + Tl**2)
          / ((s * kF)**2 * kF_l))
assert abs(defect_ratio / closed - 1) < 1e-5

# pairs of bending phonons with nearly opposite momenta
bending = bending_eV / Ha


def bending_power(x_max):
    integral = quad(lambda x: x**2 / np.tanh(x / 4)
                    * (bose(x, Te / Tl) - bose(x, 1.0)),
                    1e-9 * x_max, x_max, epsabs=0)[0] * Tl**3
    return (4 * 2 * pi * nu1**2 * 0.5 * 0.5 * D**2 / (4 * bending * rho)
            * np.sqrt(rho / bending) / (8 * pi) * integral)


x_small = 1e-3      # soft pairs must obey classical equipartition
p2_max = x_small * Tl * np.sqrt(rho / bending) / 2
rate_variance = D**2 * Tl**2 * p2_max / (4 * pi * bending * rho)
classical = (4 * 2 * pi * nu1**2 * 0.5 * rate_variance
             * (Te - Tl) / (2 * Tl))
assert abs(bending_power(x_small) / classical - 1) < 1e-3
# energy integral of pair emission minus pair absorption
Om, n_half = 1.7, bose(0.85, 1.0)
E = np.linspace(-60, 60, 40001)
f_i, f_f = expit(-E / 1.2), expit((Om - E) / 1.2)
pair_net = trapezoid(f_i * (1 - f_f) * (1 + n_half)**2
                     - f_f * (1 - f_i) * n_half**2, E)
pair_formula = Om / np.tanh(Om / 4) * (bose(Om, 1.2) - bose(Om, 1.0))
assert abs(pair_net / pair_formula - 1) < 1e-6
bending_ratio = bending_power(70.0) / P_law
p_thermal = np.sqrt(Tl * np.sqrt(rho / bending))


def optical_ratio(T_hot, T_cold):
    w0, D0 = optical_eV / Ha, D_opt_eVA * a0 / Ha
    mu = chemical_potential(EF, T_hot)
    E = np.linspace(mu - 45 * T_hot, mu + w0 + 45 * T_hot, 40001)
    f_i, e_i = expit((mu - E) / T_hot), expit((E - mu) / T_hot)
    f_f = expit((mu - E + w0) / T_hot)
    e_f = expit((E - w0 - mu) / T_hot)
    n = bose(w0, T_cold)
    states = abs(E * (E - w0)) / (2 * pi * v**2)**2
    net = f_i * e_f * (n + 1) - f_f * e_i * n
    power = 4 * 2 * pi * D0**2 / (2 * rho) * trapezoid(states * net, E)
    return power / cooling_law(EF, T_hot, T_cold, v, D, rho)


to_eV = Ha / (t0 * a0**2)           # eV per second and square angstrom
to_W = to_eV * const.e * 1e16       # W per square centimetre

print("INPUTS (rough typical values)")
print(f"Fermi energy EF = {EF_eV:.2f} eV")
print(f"electron temperature Te = {Te_K:.0f} K")
print(f"lattice temperature Tl = {Tl_K:.0f} K")
print(f"hbar v = {hv_eVA:.1f} eV angstrom")
print(f"hbar s = {hs_eVA:.2f} eV angstrom")
print(f"effective deformation potential D = {D_eV:.0f} eV")
print(f"lattice constant = {lattice_A:.2f} angstrom")
print(f"carbon mass = {carbon_u:.3f} u")
print(f"defect-limited mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"shear coupling B = {B_eV:.0f} eV")
print(f"bending rigidity = {bending_eV:.0f} eV")
print(f"optical phonon energy = {optical_eV:.2f} eV")
print(f"optical coupling = {D_opt_eVA:.0f} eV/angstrom")
print("INTERMEDIATE VALUES")
print(f"mass density = {rho_uA2:.3f} u/angstrom^2")
print(f"kF = {kF / a0:.5f} 1/angstrom")
print(f"carrier density = {density / a0**2:.3e} 1/angstrom^2")
print(f"T_BG = {T_BG / kelvin:.1f} K")
print(f"kB Te = {Te * Ha:.5f} eV")
print(f"kB Te / EF = {Te / EF:.4f}")
print(f"s / v = {s / v:.4f}")
print("RESULTS")
print(f"power, law = {P_law * to_eV:.1f} eV/(s angstrom^2)")
print(f"power, law = {P_law * to_W:.4f} W/cm2")
print(f"power, full golden rule = {P_full * to_eV:.1f} eV/(s angstrom^2)")
print(f"full / law = {P_full / P_law:.4f}")
print(f"thermal correction = {thermal:+.4f}")
print(f"quantum phonon correction = {quantum:+.4f}")
print(f"local exponent of EF, full = {exponent:.3f}")
print(f"cooling time, law = {tau_law * t0 * 1e12:.1f} ps")
print(f"cooling time, full = {tau_full * t0 * 1e12:.1f} ps")
print("FULL / LAW AT OTHER FERMI ENERGIES (same Te, Tl)")
for e in (0.10, 0.20, 0.30):
    ratio = (full_at_density(e / Ha, Te, Tl, *args)
             / cooling_law(e / Ha, Te, Tl, v, D, rho))
    print(f"EF = {e:.2f} eV: {ratio:.4f}")
print("NEGLECTED EFFECTS (power relative to law)")
print(f"Thomas-Fermi wavevector / kF = {q_TF / kF:.2f}")
print(f"screening factor for bare D, at EF = {screen_factor:.4f}")
print(f"same, full golden rule at Te = {screened:.4f}")
print(f"shear coupling adds = {shear_ratio:.3f}")
print(f"kF times mean free path = {kF_l:.0f}")
print(f"thermal phonon q / kF = {Tl / (s * kF):.2f}")
print(f"defect-assisted cooling adds = {defect_ratio:.3f}")
print(f"thermal bending p / (2 kF) = {p_thermal / (2 * kF):.1f}")
print(f"bending-phonon pairs add = {bending_ratio:.3f}")
print(f"optical, 120 K on 100 K, adds = {optical_ratio(Te, Tl):.2e}")
hot_room = optical_ratio(320 * kelvin, 300 * kelvin)
print(f"optical, 320 K on 300 K, adds = {hot_room:.2f}")
print("all tests passed")
```

Output:

```
INPUTS (rough typical values)
Fermi energy EF = 0.15 eV
electron temperature Te = 120 K
lattice temperature Tl = 100 K
hbar v = 6.6 eV angstrom
hbar s = 0.13 eV angstrom
effective deformation potential D = 20 eV
lattice constant = 2.46 angstrom
carbon mass = 12.011 u
defect-limited mobility = 100000 cm2/Vs
shear coupling B = 3 eV
bending rigidity = 1 eV
optical phonon energy = 0.16 eV
optical coupling = 10 eV/angstrom
INTERMEDIATE VALUES
mass density = 4.584 u/angstrom^2
kF = 0.02273 1/angstrom
carrier density = 1.644e-04 1/angstrom^2
T_BG = 68.6 K
kB Te = 0.01034 eV
kB Te / EF = 0.0689
s / v = 0.0197
RESULTS
power, law = 931.1 eV/(s angstrom^2)
power, law = 1.4918 W/cm2
power, full golden rule = 972.4 eV/(s angstrom^2)
full / law = 1.0443
thermal correction = +0.0625
quantum phonon correction = -0.0163
local exponent of EF, full = 3.851
cooling time, law = 115.0 ps
cooling time, full = 110.5 ps
FULL / LAW AT OTHER FERMI ENERGIES (same Te, Tl)
EF = 0.10 eV: 1.1305
EF = 0.20 eV: 1.0048
EF = 0.30 eV: 0.9516
NEGLECTED EFFECTS (power relative to law)
Thomas-Fermi wavevector / kF = 8.73
screening factor for bare D, at EF = 0.0190
same, full golden rule at Te = 0.0208
shear coupling adds = 0.090
kF times mean free path = 340
thermal phonon q / kF = 2.92
defect-assisted cooling adds = 0.139
thermal bending p / (2 kF) = 11.8
bending-phonon pairs add = 0.808
optical, 120 K on 100 K, adds = 1.35e-02
optical, 320 K on 300 K, adds = 76.04
all tests passed
```
